# Terahertz transmission of a weakly photoconducting thin film on a substrate: verification in Python

```python
"""
Result under test: a thin, initially insulating film on a substrate of index n,
given a weak photoinduced sheet conductance G = integral of sigma over depth,
changes the transmitted terahertz field by the fraction  -Z0*G/(1+n).

Symbols: Z0 vacuum impedance, d film thickness, eps film permittivity,
k0 = omega/c, tau Drude scattering time, h = Z0 * magnetic field.
Time dependence exp(-i omega t). SI units inside, engineering units in print.
Independent road: Maxwell's equations integrated numerically through the film,
and a finite-difference time-domain simulation of a conducting sheet of zero
thickness on a substrate without a back face.
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.constants import c, e, h as planck, k as boltzmann, m_e, mu_0, epsilon_0, pi

Z0 = mu_0 * c

# ---- inputs of the example: rough typical values, Ga2O3 film on sapphire ----
d = 200e-9             # film thickness
depth = 100e-9         # pump absorption depth
n = 3.1                # sapphire, ordinary axis
n_extra = 3.4          # sapphire, extraordinary axis
eps = 10.0             # film permittivity below its phonons
freq = 1e12
mobility = 50e-4
mass = 0.28 * m_e
sheet_density = 4e16   # absorbed photons = electrons per m^2
photon_eV = 5.2
temperature = 300.0
heat_capacity = 3e6    # J/(m^3 K)
probe_field = 1e5      # V/m, incident
breakdown_field = 8e8  # V/m
pump_radius, probe_radius = 2e-3, 0.5e-3
trap_time, probe_time = 100e-12, 1e-12
substrate_thickness = 0.5e-3
two_photon_beta = 1e-11   # m/W, generous value for sapphire
pump_duration = 100e-15

omega = 2 * pi * freq
k0 = omega / c
tau = mobility * mass / e
G = e * sheet_density * mobility


def through_film(thick, sigma, start, stop, E, h):
    """Integrate Maxwell's equations in the film between fractions of thick."""
    def rhs(s, y):
        return [thick * 1j * k0 * y[1],
                thick * (1j * k0 * eps - Z0 * sigma(s * thick)) * y[0]]
    sol = solve_ivp(rhs, (start, stop), [complex(E), complex(h)],
                    method="DOP853", rtol=1e-12, atol=1e-14)
    assert sol.success
    return sol.y[:, -1]


def transmission(thick, sigma):
    E, h = through_film(thick, sigma, 1.0, 0.0, 1.0, n)
    return 2 / (E + h)


def back_reflection(thick, sigma):
    """Reflection of a wave that meets the film from the substrate side."""
    E, h = through_film(thick, sigma, 0.0, 1.0, 1.0, -1.0)
    return (E + h / n) / (E - h / n)


def uniform(sheet, thick):
    return lambda z: sheet / thick


def exponential(sheet, thick, length):
    norm = length * (1 - np.exp(-thick / length))
    return lambda z: sheet * np.exp(-z / length) / norm


def dark(z):
    return 0.0


# ---- thin limit: strong, weak, and with conductance already present ----
thin = 1e-9
t_dark = transmission(thin, dark)
strong = 3.0 / Z0
ratio_strong = transmission(thin, uniform(strong, thin)) / t_dark
assert abs(ratio_strong / ((1 + n) / (1 + n + Z0 * strong)) - 1) < 1e-3
weak = 1e-3 / Z0
signal_weak = transmission(thin, uniform(weak, thin)) / t_dark - 1
assert abs(signal_weak / (-Z0 * weak / (1 + n)) - 1) < 1e-3
G_dark = 2.0 / Z0
signal_cond = (transmission(thin, uniform(G_dark + weak, thin))
               / transmission(thin, uniform(G_dark, thin)) - 1)
assert abs(signal_cond / (-Z0 * weak / (1 + n + Z0 * G_dark)) - 1) < 1e-3
loss_by_dark = (signal_cond / signal_weak).real

# ---- echo: second passage, includes a reflection from the film ----
echo_ratio = ((1 + signal_weak) * back_reflection(thin, uniform(weak, thin))
              / back_reflection(thin, dark) - 1)
echo_formula = -Z0 * weak * (2 / (n + 1) + 1 / (n - 1))
assert abs(echo_ratio / echo_formula - 1) < 2e-3
echo_gain = (echo_ratio / signal_weak).real


# ---- finite thickness with an exponential depth profile ----
def centroid(thick, length):
    profile = exponential(1.0, thick, length)
    return quad(lambda s: thick**2 * s * profile(s * thick), 0, 1)[0]


def phase_correction(thick, length):
    zbar = centroid(thick, length)
    return k0 * (thick * (eps + n) / (1 + n) - n * (thick - zbar) - zbar)


def thickness_remainder(thick, length):
    small = 0.01 * G      # small enough to remove saturation
    x = (transmission(thick, dark)
         / transmission(thick, exponential(small, thick, length)) - 1)
    factor = x * (1 + n) / (Z0 * small)
    return abs(factor - 1 - 1j * phase_correction(thick, length))


rem_full = thickness_remainder(d, depth)
rem_half = thickness_remainder(d / 2, depth / 2)
assert rem_full < 0.1 * abs(phase_correction(d, depth))
assert 3.6 < rem_full / rem_half < 4.4      # remainder is second order

# ---- time domain: carriers appear while the probe pulse is passing ----
dz = 1e-6
dt = dz / c
sheet_node, nodes, steps = 700, 1200, 1650
tau_test = 50e-15
times = np.arange(steps + 1) * dt


def pulse(t):
    u = (t - 1.2e-12) / 0.3e-12
    return (1 - 2 * u**2) * np.exp(-u**2)


peak_time = 1.2e-12 + sheet_node * dt
G_time = 0.5 * G * (1 + np.tanh((times - peak_time) / 0.05e-12))


def simulate(conductance):
    permittivity = np.ones(nodes)
    permittivity[sheet_node] = (1 + n**2) / 2
    permittivity[sheet_node + 1:] = n**2
    E, h, J = np.zeros(nodes), np.zeros(nodes - 1), 0.0
    q = dt / (2 * tau_test)
    record = np.zeros(steps + 1)
    for i in range(steps):
        h -= E[1:] - E[:-1]
        J = ((1 - q) * J + 2 * q * conductance[i] * E[sheet_node]) / (1 + q)
        E[1:-1] -= (h[1:] - h[:-1]) / permittivity[1:-1]
        E[sheet_node] -= Z0 * J / permittivity[sheet_node]
        E[0] = pulse(times[i + 1])
        record[i + 1] = E[sheet_node]
    return record


E_dark = simulate(np.zeros(steps + 1))
E_change = simulate(G_time) - E_dark
E_expected = 2 * pulse(times - sheet_node * dt) / (1 + n)
assert np.max(abs(E_dark - E_expected)) < 0.01 * np.max(abs(E_expected))
kernel = np.exp(-times / tau_test) * dt / tau_test
kernel[0] *= 0.5
J_linear = np.convolve(kernel, G_time * E_expected)[:steps + 1]
change_formula = -Z0 * J_linear / (1 + n)
time_mismatch = np.max(abs(E_change - change_formula)) / np.max(abs(E_change))
assert time_mismatch < 0.02     # grid error and saturation are below this

# ---- worked example ----
x_dc = Z0 * G / (1 + n)
linear_signal = -x_dc
G_ac = G / (1 - 1j * omega * tau)
full_signal = (transmission(d, exponential(G_ac, d, depth))
               / transmission(d, dark) - 1)
kappa = phase_correction(d, depth)
x_ac = Z0 * G_ac / (1 + n) * (1 + 1j * kappa)
assert abs(full_signal / (-x_ac / (1 + x_ac)) - 1) < 2e-4
inferred = -full_signal.real * (1 + n) / (Z0 * e * sheet_density)
assert abs(inferred / mobility - 1) < 0.02

# ---- sizes of neglected effects ----
overlap = (quad(lambda r: r * np.exp(-2 * r**2 * (probe_radius**2 / pump_radius**2 + 1)), 0, 6)[0]
           / quad(lambda r: r * np.exp(-2 * r**2), 0, 6)[0])
assert abs(overlap - pump_radius**2 / (pump_radius**2 + probe_radius**2)) < 1e-7
absorbed = 1 - np.exp(-d / depth)
front_density = sheet_density / (depth * absorbed)
band_density = 2 * (2 * pi * mass * boltzmann * temperature / planck**2)**1.5
photon = photon_eV * e
fluence = sheet_density * photon
heating = front_density * photon / heat_capacity
film_field = 2 * probe_field / (1 + n)
drift = mobility * film_field
thermal = np.sqrt(3 * boltzmann * temperature / mass)
leak_intensity = fluence / absorbed * (1 - absorbed) / pump_duration
substrate_sheet = (two_photon_beta * leak_intensity**2 * pump_duration
                   / (2 * photon) * substrate_thickness)
eps_equal = G / (d * epsilon_0 * omega)
echo_delay = 2 * n * substrate_thickness / c

print(f"Vacuum impedance Z0: {Z0:.2f} ohm")
print(f"Film thickness: {d*1e9:.0f} nm; pump absorption depth: {depth*1e9:.0f} nm")
print(f"Substrate index n: {n:.1f}; film permittivity: {eps:.0f}")
print(f"Probe frequency: {freq*1e-12:.1f} THz; temperature: {temperature:.0f} K")
print(f"Electron mobility: {mobility*1e4:.0f} cm2/Vs; mass: {mass/m_e:.2f} m_e")
print(f"Absorbed photons per area: {sheet_density*1e-4:.1e} cm^-2")
print(f"Photon energy: {photon_eV:.1f} eV; absorbed fluence: {fluence*1e2:.2f} uJ/cm2")
print(f"Mean electron density: {sheet_density/d*1e-6:.1e} cm^-3")
print(f"Mean photoconductivity (dc): {G/d*1e-2:.3f} S/cm")
print(f"Sheet conductance G: {G*1e6:.2f} uS; Z0*G: {Z0*G:.5f}")
print(f"Linear signal -Z0*G/(1+n): {linear_signal*100:.4f} %")
print(f"Same with saturation -x/(1+x): {-x_dc/(1+x_dc)*100:.4f} %")
print(f"Full Maxwell signal, real part: {full_signal.real*100:.4f} %")
print(f"Full Maxwell signal, imaginary part: {full_signal.imag*100:.4f} %")
print(f"Mobility inferred from real part: {inferred*1e4:.2f} cm2/Vs")
print(f"Scattering time: {tau*1e15:.2f} fs; omega*tau: {omega*tau:.4f}")
print(f"Drude loss of real part: {(1-1/(1+(omega*tau)**2))*100:.3f} %")
print(f"k0*d: {k0*d:.5f}; k0*d*(eps+n)/(1+n): {k0*d*(eps+n)/(1+n):.5f}")
print(f"Centroid of photoconductivity: {centroid(d, depth)*1e9:.1f} nm")
print(f"Thickness phase kappa: {kappa*1e3:.3f} mrad")
print(f"Remainder beyond kappa at d: {rem_full:.2e}; at d/2: {rem_half:.2e}")
print(f"Remainder ratio d to d/2: {rem_full/rem_half:.3f}")
print(f"Strong test Z0*G=3, field ratio from Maxwell: {abs(ratio_strong):.4f}")
print(f"Dark film Z0*G0=2: signal relative to insulating film: {loss_by_dark:.4f}")
print(f"Echo signal relative to first-pulse signal: {echo_gain:.3f}")
print(f"Substrate: {substrate_thickness*1e3:.1f} mm; echo delay: {echo_delay*1e12:.2f} ps")
print(f"Time-domain test, scattering time: {tau_test*1e15:.0f} fs")
print(f"Time-domain test, largest mismatch / peak change: {time_mismatch*100:.2f} %")
print(f"Substrate index {n_extra:.1f} instead: signal changes by {((1+n)/(1+n_extra)-1)*100:.2f} %")
print(f"Pump radius: {pump_radius*1e3:.1f} mm; probe radius: {probe_radius*1e3:.1f} mm")
print(f"Signal lost by spot sizes, mode-matched detection: {(1-overlap)*100:.2f} %")
print(f"Trapping time: {trap_time*1e12:.0f} ps; probe duration: {probe_time*1e12:.0f} ps")
print(f"Carriers lost during probe: {(1-np.exp(-probe_time/trap_time))*100:.2f} %")
print(f"Front density: {front_density*1e-6:.2e} cm^-3")
print(f"Band density of states Nc: {band_density*1e-6:.2e} cm^-3")
print(f"Degeneracy measure, front density/Nc: {front_density/band_density:.3f}")
print(f"Heat capacity: {heat_capacity*1e-6:.1f} J/(cm3 K); front heating: {heating:.3f} K")
print(f"Permittivity change equal in size to signal: {eps_equal:.2f}")
print(f"Incident probe field: {probe_field*1e-5:.1f} kV/cm; in film: {film_field*1e-5:.3f} kV/cm")
print(f"Drift speed / thermal speed: {drift/thermal:.2e}")
print(f"Rough breakdown field: {breakdown_field*1e-8:.0f} MV/cm")
print(f"Film field / breakdown field: {film_field/breakdown_field:.1e}")
print(f"Two-photon coefficient: {two_photon_beta*1e11:.0f} cm/GW; pump: {pump_duration*1e15:.0f} fs")
print(f"Substrate carriers / film carriers: {substrate_sheet/sheet_density:.1e}")
print("PASS")
```

Output:

```
Vacuum impedance Z0: 376.73 ohm
Film thickness: 200 nm; pump absorption depth: 100 nm
Substrate index n: 3.1; film permittivity: 10
Probe frequency: 1.0 THz; temperature: 300 K
Electron mobility: 50 cm2/Vs; mass: 0.28 m_e
Absorbed photons per area: 4.0e+12 cm^-2
Photon energy: 5.2 eV; absorbed fluence: 3.33 uJ/cm2
Mean electron density: 2.0e+17 cm^-3
Mean photoconductivity (dc): 1.602 S/cm
Sheet conductance G: 32.04 uS; Z0*G: 0.01207
Linear signal -Z0*G/(1+n): -0.2944 %
Same with saturation -x/(1+x): -0.2936 %
Full Maxwell signal, real part: -0.2928 %
Full Maxwell signal, imaginary part: -0.0156 %
Mobility inferred from real part: 49.72 cm2/Vs
Scattering time: 7.96 fs; omega*tau: 0.0500
Drude loss of real part: 0.250 %
k0*d: 0.00419; k0*d*(eps+n)/(1+n): 0.01339
Centroid of photoconductivity: 68.7 nm
Thickness phase kappa: 3.422 mrad
Remainder beyond kappa at d: 2.69e-05; at d/2: 6.71e-06
Remainder ratio d to d/2: 4.000
Strong test Z0*G=3, field ratio from Maxwell: 0.5775
Dark film Z0*G0=2: signal relative to insulating film: 0.6722
Echo signal relative to first-pulse signal: 3.952
Substrate: 0.5 mm; echo delay: 10.34 ps
Time-domain test, scattering time: 50 fs
Time-domain test, largest mismatch / peak change: 0.21 %
Substrate index 3.4 instead: signal changes by -6.82 %
Pump radius: 2.0 mm; probe radius: 0.5 mm
Signal lost by spot sizes, mode-matched detection: 5.88 %
Trapping time: 100 ps; probe duration: 1 ps
Carriers lost during probe: 1.00 %
Front density: 4.63e+17 cm^-3
Band density of states Nc: 3.72e+18 cm^-3
Degeneracy measure, front density/Nc: 0.124
Heat capacity: 3.0 J/(cm3 K); front heating: 0.128 K
Permittivity change equal in size to signal: 2.88
Incident probe field: 1.0 kV/cm; in film: 0.488 kV/cm
Drift speed / thermal speed: 1.11e-03
Rough breakdown field: 8 MV/cm
Film field / breakdown field: 6.1e-05
Two-photon coefficient: 1 cm/GW; pump: 100 fs
Substrate carriers / film carriers: 2.0e-05
PASS
```
